# Clustering lifetime distribution from Poisson breakdown with gamma-distributed path density

## A case that can be seen through

Consider many nominally equal gate stacks under constant-voltage stress. A stack fails when the first conducting path of traps crosses it. Suppose that a stack of relative path density \(D\) has on average \(Dx\) paths at time \(t\), with

\[
x=\left(\frac{t}{\tau}\right)^{\beta},
\]

and that the paths appear independently. The number of paths is then Poisson distributed, and the chance of having none is \(e^{-Dx}\). If every stack had \(D=1\), the failed fraction would be \(F=1-e^{-x}\), so that

\[
W\equiv\ln[-\ln(1-F)]=\ln x=\beta\ln(t/\tau).
\]

This is the Weibull plot: \(W\) against \(\ln t\) is a straight line of slope \(\beta\).

Now let \(D\) vary from stack to stack with the density \(e^{-D}\), whose mean is 1. The surviving fraction is

\[
S=\int_0^\infty e^{-D}e^{-Dx}\,dD=\frac{1}{1+x},\qquad W=\ln\ln(1+x).
\]

For \(x\ll1\), \(\ln(1+x)\approx x\) and the line of slope \(\beta\) returns. For \(x\gg1\), \(W\approx\ln\ln x\), which rises ever more slowly. Early on, the whole population is still at risk, whereas late failures come mostly from the sparse stacks that are left. The general case has the same structure.

## Assumptions

1. **Poisson paths.** Given \(D\), the number \(K\) of completed paths at time \(t\) is Poisson with mean \(Dx\). All devices share the same \(\beta\) and \(\tau\).
2. **Frozen gamma density.** \(D\) does not change during stress. Over the devices it has the density
\[
g(D)=\frac{\alpha^\alpha}{\Gamma(\alpha)}D^{\alpha-1}e^{-\alpha D},\qquad \alpha>0 .
\]
3. **First path.** A device fails when \(K\) first differs from zero.

The moments of \(g\) are \(\langle D^k\rangle=\Gamma(\alpha+k)/[\alpha^k\Gamma(\alpha)]\). Hence \(\langle D\rangle=1\), \(\langle D^2\rangle=(\alpha+1)/\alpha\), and the variance is \(1/\alpha\). A small \(\alpha\) means strong clustering. The opening case is \(\alpha=1\).

## Theorem

Under these assumptions the failed fraction is

\[
F(t)=1-\left(1+\frac{x}{\alpha}\right)^{-\alpha},
\]

and the local slope of the Weibull plot is

\[
\frac{dW}{d\ln t}=\beta\,\frac{1-e^{-y}}{y},\qquad y=-\frac{\ln(1-F)}{\alpha}.
\]

The slope decreases strictly with time. It tends to \(\beta\) as \(F\to0\) and to zero as \(F\to1\).

## Lemma 1: where the Poisson law and \(\beta\) come from

*Let a path be a column of \(n\) cells, each trapped by time \(t\) independently with probability \(p=(t/t_0)^m\), \(t\le t_0\). Let the number \(M\) of columns in a device be Poisson with mean \(ND\). Then assumption 1 holds with \(\beta=mn\).*

**Proof.** A column is complete with probability \(q=p^n\). For given \(M\), the generating function of \(K\) is \((1-q+qz)^M\). Averaging over \(M\) gives

\[
\langle z^K\rangle=\sum_{M=0}^\infty e^{-ND}\frac{(ND)^M}{M!}(1-q+qz)^M
=e^{-NDq(1-z)},
\]

which belongs to a Poisson number of mean \(NDq\). Moreover

\[
Nq=N\left(\frac{t}{t_0}\right)^{mn}=\left(\frac{t}{\tau}\right)^{mn},\qquad \tau=t_0N^{-1/(mn)}.\qquad\blacksquare
\]

**Remark: path density is not trap density.** Here \(D\) multiplies the number of places where a path can form. If instead the trap probability of every cell is multiplied by a device factor \(G\), the path number is multiplied by \(G^n\). For \(n>1\), a gamma-distributed trap density therefore does not give the theorem's formula. For \(n=3\) and \(G\) of gamma shape 9, the path density \(G^3/\langle G^3\rangle\) has the variance of a gamma density with \(\alpha=0.83\). At \(x=30\) its surviving fraction is 0.010, against 0.050 from the clustering formula with that \(\alpha\). The low-percentile slope is nevertheless \(\beta\), for the reason given next.

## Lemma 2: any spread of density

*Let \(D\ge0\) have any distribution with mean 1, and let \(H(x)=-\ln\langle e^{-xD}\rangle\). Then*

\[
\frac{dW}{d\ln t}=\beta\,\frac{x\,\langle D\rangle_x}{H(x)}\le\beta,
\]

*where \(\langle D\rangle_x\) is the mean density of the devices that survive at load \(x\). The slope tends to \(\beta\) as \(x\to0\).*

**Proof.** By Bayes' rule, the distribution of \(D\) among survivors is the original one weighted by \(e^{-xD}\) and normalized. Differentiating \(H\) gives

\[
H'=\frac{\langle De^{-xD}\rangle}{\langle e^{-xD}\rangle}=\langle D\rangle_x,
\qquad
H''=-\left(\langle D^2\rangle_x-\langle D\rangle_x^2\right)\le0 .
\]

Since \(W=\ln H\) and \(dx/d\ln t=\beta x\),

\[
\frac{dW}{d\ln t}=\frac{H'}{H}\,\beta x .
\]

Because \(H(0)=0\) and \(H'\) does not increase,

\[
H(x)=\int_0^xH'(s)\,ds\ge xH'(x),
\]

which is the bound. As \(x\to0\), \(\langle De^{-xD}\rangle\to\langle D\rangle=1\), because the integrand is bounded by \(D\), whose mean is finite. Thus \(H'\to1\), \(H/x\to1\), and the slope tends to \(\beta\). \(\blacksquare\)

The lemma identifies the cause of the bend. At fixed \(D\) the plot is straight, since \(\ln(Dx)=\ln D+\ln x\). In the mixture, dense devices fail first, and the present failure rate per unit of load \(x\), which is \(\langle D\rangle_x\), falls below its average over the loads already passed, \(H/x\). If the spread is removed, so is the bend: for \(\beta=1.2\), \(\alpha=1000\) and \(x=3\), direct integration over \(D\) gives a slope of 1.198.

## Proof of the theorem

Insert \(g\) and substitute \(v=(\alpha+x)D\):

\[
S=\frac{\alpha^\alpha}{\Gamma(\alpha)}\int_0^\infty D^{\alpha-1}e^{-(\alpha+x)D}\,dD
=\frac{\alpha^\alpha}{\Gamma(\alpha)}\,\frac{\Gamma(\alpha)}{(\alpha+x)^\alpha}
=\left(1+\frac{x}{\alpha}\right)^{-\alpha}.
\]

This proves the first formula. Next,

\[
H=\alpha\ln\left(1+\frac{x}{\alpha}\right),\qquad
\langle D\rangle_x=H'=\frac{1}{1+x/\alpha}.
\]

With \(y=H/\alpha\) we have \(1+x/\alpha=e^y\), so \(x=\alpha(e^y-1)\) and \(\langle D\rangle_x=e^{-y}\). Lemma 2 gives

\[
\frac{dW}{d\ln t}=\beta\,\frac{\alpha(e^y-1)e^{-y}}{\alpha y}
=\beta\,\frac{1-e^{-y}}{y}
=\beta\int_0^1e^{-sy}\,ds .
\]

The last integrand decreases with \(y\) for every \(s>0\), and \(y\) grows with time, so the slope decreases strictly. It tends to \(\beta\) for \(y\to0\) and, being less than \(\beta/y\), to zero for \(y\to\infty\). \(\blacksquare\)

## The two ends of the distribution

**Low percentiles.** Since \(1-sy\le e^{-sy}\le1\), integration over \(s\) gives

\[
\beta\left(1-\frac{y}{2}\right)\le\frac{dW}{d\ln t}\le\beta .
\]

The relative loss of slope is thus at most \(-\ln(1-F)/(2\alpha)\). It is small when \(F\ll\min(1,\alpha)\); a small \(F\) alone is not enough if \(\alpha\) is smaller still. The failed fraction itself expands as

\[
F=x-\frac12\left(1+\frac1\alpha\right)x^2+\dots,
\]

whereas the Weibull law has \(x-x^2/2+\dots\). Clustering leaves the leading term untouched because that term contains \(D\) through its mean alone.

**High percentiles.** For \(x\) much larger than both \(\alpha\) and \(\alpha^2\),

\[
S\approx\left(\frac{\alpha}{x}\right)^\alpha=\alpha^\alpha\left(\frac{t}{\tau}\right)^{-\alpha\beta}.
\]

The survivors decay as a power of time, not as the Weibull form \(e^{-(t/\tau)^\beta}\).

**No clustering.** For \(\alpha\to\infty\) at fixed \(x\), \(\alpha\ln(1+x/\alpha)\to x\), and the Weibull law returns.

**Quantiles.** Solving \((1+x/\alpha)^{-\alpha}=1-F\) for \(x\), then for \(t\),

\[
t_F=\tau\left\{\alpha\left[(1-F)^{-1/\alpha}-1\right]\right\}^{1/\beta}.
\]

The time \(\tau\) is where the mean path number is one. It is not the 63.2 % point, as it would be for a Weibull law: for \(\alpha=1.5\), \(F(\tau)=1-(5/3)^{-1.5}=0.535\).

## Two corollaries for extrapolation

**Corollary 1 (straight lines are pessimistic for the gamma clustering curve).** *A straight line through two points of the clustering curve, extended to lower percentiles, gives too short a time.*

The slope of \(W\) decreases with \(\ln t\), so \(W\) is strictly concave. To the left of both points the extended chord lies above the curve. It therefore reaches a given low \(W\) at an earlier time. \(\blacksquare\)

This is not a safety rule for real stacks: with as-grown traps, treated below, the slope can fall again towards low percentiles, and such a line can then give too long a time. The proof also needs the gamma density, since Lemma 2 bounds the slope but does not make it decrease. If 1 % of the devices have \(D\approx90\) and the rest \(D=0.1\), the mean is still 1, and for \(\beta=1.2\) the line through the 10 % and 90 % points gives a time 4.6 times too long at \(F=10^{-6}\).

**Corollary 2 (area).** *Let a block have \(R\) times the area of a test device. If one value of \(D\) holds throughout the block, its survival is \((1+Rx/\alpha)^{-\alpha}\). If it consists of \(R\) parts with independent densities, its survival is \((1+x/\alpha)^{-R\alpha}\). Both give \(F\approx Rx\) at low percentiles.*

In the first case the mean path number is \(R\) times larger at the same \(D\), so \(x\) is replaced by \(Rx\). In the second, the survival probabilities of the parts multiply. Writing \(x/\alpha=Rx/(R\alpha)\) shows that the second form is again a clustering law, with load \(Rx\) and shape \(R\alpha\). The expansion above then gives

\[
F_{\rm shared}=Rx-\tfrac12\left(1+\tfrac1\alpha\right)(Rx)^2+\dots,\qquad
F_{\rm indep}=Rx-\tfrac12\left(1+\tfrac1{R\alpha}\right)(Rx)^2+\dots
\]

They differ from second order on. \(\blacksquare\)

## Worked example

Take a stack of 0.8 nm interfacial oxide and 1.6 nm HfO2, divided into \(n=3\) cells of 0.8 nm, with \(m=0.4\). Then \(\beta=3\times0.4=1.2\). Let \(\alpha=1.5\), \(\tau=10^4\) s and the test area be 100 µm². All times are times under stress.

| \(F\) | time (s) | Weibull time (s) | slope | \(\langle D\rangle_x\) |
|---|---|---|---|---|
| \(10^{-6}\) | 0.100 | 0.100 | 1.200 | 1.000 |
| 0.01 | 217 | 216 | 1.196 | 0.993 |
| 0.1 | 1579 | 1533 | 1.159 | 0.932 |
| 0.5 | 8999 | 7368 | 0.961 | 0.630 |
| 0.9 | 41 160 | 20 040 | 0.613 | 0.215 |
| 0.99 | 174 000 | 35 700 | 0.373 | 0.046 |

The Weibull column keeps the same \(\beta\) and \(\tau\). The slope stays within 5 % of \(\beta\) up to \(F=0.14\). At 99 % failed, the survivors have less than a twentieth of the original mean density, and the time is about five times the Weibull value.

The chain from trapped cells to the clustering law was also simulated, for 20 000 devices with a mean of 100 columns each and the same \(n\), \(m\) and \(\alpha\). At \(x=0.05\), 0.5 and 3 the failed fractions were 0.046, 0.350 and 0.809. The formula gives 0.048, 0.350 and 0.808, with sampling errors of 0.0015, 0.0034 and 0.0028.

Now let blocks of 10 000 µm² be allowed a failed fraction of \(10^{-4}\). With \(R=100\), this corresponds to \(F=10^{-6}\) for a test device. There \(x\approx10^{-6}\), and

\[
t=10^4\ \text{s}\times(10^{-6})^{1/1.2}=10^4\ \text{s}\times10^{-5}=0.10\ \text{s}.
\]

A line through the 10 % and 90 % points has the slope

\[
\frac{\ln2.303-\ln0.1054}{\ln(41160/1579)}=\frac{3.084}{3.261}=0.946 .
\]

Extended from the 10 % point, where \(W=-2.250\), to \(W=\ln10^{-6}=-13.816\), it gives

\[
t_{\rm line}=1579\ \text{s}\times\exp\left(\frac{-13.816+2.250}{0.946}\right)\approx0.0077\ \text{s},
\]

too short by a factor of 13 relative to the clustering law.

The two area rules give the same block time at the target, 0.100 s. At 63.2 % failed blocks they give 289 s for a shared density and 216 s for independent parts. Within the model, the size of the clusters matters for the typical block but not for the early failures.

## Where the slope is not kept

**Infinite mean.** Lemma 2 assumes a finite \(\langle D\rangle\). Without it, the low-percentile slope can stay below \(\beta\). Take the density \(aD^{-1-a}\) for \(D\ge1\), with \(0<a<1\). With \(v=xD\),

\[
F=a x^a\int_x^\infty v^{-1-a}(1-e^{-v})\,dv .
\]

Near \(v=0\) the integrand behaves as \(v^{-a}\), so the integral has a finite limit as \(x\to0\). Hence \(F\propto x^a\), and the low-percentile slope is \(a\beta\). For \(a=0.5\) and \(\beta=1.2\), numerical integration gives 0.600.

**As-grown traps.** A mixture over \(D\) cannot protect a slope that is not common to all times. Let each of the two HfO2 cells already hold a trap with probability \(p_0\). For small probabilities the mean path number is \(Np(p+p_0)^2\), and since \(d\ln p/d\ln t=m\), its logarithmic slope is

\[
m\left(1+\frac{2p}{p+p_0}\right).
\]

This falls from \(3m=1.2\) for \(p\gg p_0\) to \(m=0.4\) for \(p\ll p_0\). In the example, with one column per 0.8 nm × 0.8 nm, the test area holds \(N=10^8/0.64=1.56\times10^8\) columns. These fill the area, so \(D\) cannot stand for a varying number of columns here. It is read instead as a device factor on the trap probability of the interfacial-oxide cell in each column, which for small probabilities multiplies the mean path number in the same way. Without as-grown traps \(x=Np^3\), so \(p=1.86\times10^{-3}\) at \(x=1\) but \(1.86\times10^{-5}\) at the target. An as-grown density of \(10^{18}\) cm⁻³ means \(p_0=10^{18}\times5.12\times10^{-22}=5.1\times10^{-4}\), which lies between the two. With \(\tau\) held at one mean path, the slope of the mean path number is 1.00 at \(\tau\) and 0.40 at the target, and the target time shrinks by a factor of \(10^{7}\). At fixed time, \(1.5\times10^{16}\) cm⁻³ is enough to double the path number at the target.

## The model beside real gate stacks

The layer thicknesses and a Weibull slope near one are typical of thin hafnium-oxide stacks, roughly. The values of \(\alpha\), \(\tau\) and the cell size are round choices, and \(\alpha\) in particular depends on the process. The assumption most at risk is the common, constant \(\beta\). As-grown trap densities in HfO2 can lie well above \(10^{16}\) cm⁻³; whether those traps serve as steps of a breakdown path is a separate question, which the model does not settle. If they do, the 0.10 s can be wrong by orders of magnitude, as computed above for \(10^{18}\) cm⁻³. Other effects are smaller for the same numbers:

- A thickness spread of 0.03 nm changes both the number of cells, treated as continuous, and the tunnelling current, taken as one decade per 0.2 nm. If traps form in proportion to the \(m\)-th power of current times time, and \(\tau\) is again held at one mean path, the spread multiplies the target time by 0.90 and lowers the slope there to 1.19. It is small only for the target time: it is itself a spread of path density, with a relative variance of about 0.5 at \(\tau\) against \(1/\alpha=0.67\), and so bends the high percentiles as well.
- A stress temperature 2 K off at 398 K, with an activation energy of 0.7 eV, changes all times by 11 %. A voltage 10 mV off at 2.0 V, with lifetime varying as the voltage to the power \(-40\), changes them by a factor \(1.005^{40}=1.22\).
- If a block of shared density tolerates its first path and fails at the second, then for small load \(F\approx\langle D^2\rangle(Rx)^2/2=\tfrac12(1+1/\alpha)(Rx)^2\). Setting this to \(10^{-4}\) gives \(Rx\approx0.011\) in place of \(10^{-4}\), and a target time about 50 times longer.

Carrying the slope \(\beta\) down to product percentiles is therefore justified under stated conditions: a finite mean path density, a measured starting point and a target that both lie at percentiles low enough for the limit \(H/x\to1\) in Lemma 2 to be reached (\(F\ll\min(1,\alpha)\) for the gamma density), a \(\beta\) common to all devices, and no change of the path-forming process between the measured and the extrapolated times. A measured slope close to \(\beta\) does not show that this limit is reached. If a fraction \(10^{-4}\) of the devices has \(D=9000\) and the rest follow a gamma density of shape 1.5 and mean 0.1, the slope at \(F=0.01\) is 1.18, yet a line of slope \(\beta=1.2\) from there gives a time about 7 times too long at \(F=10^{-6}\). Measurements on larger areas bring lower values of \(x\) into view and so test the last condition, but only down to the lowest \(x\) they reach; a change that sets in below it stays hidden. The full set of values is in the numerical output.

## Table of computed values

```
cell 0.8 nm, 3 cells, growth exponent 0.4
beta 1.20, alpha 1.5, tau 10000 s
test area 100 um^2, block 10000 um^2
block target 1.0e-04, device 1.0000e-06
failed at t=tau: 0.5352
F | load x | time s | Weibull time s | slope | survivor D
1e-06 | 1e-06 | 0.1 | 0.1 | 1.2000 | 1.0000
0.001 | 0.001001 | 31.64 | 31.64 | 1.1996 | 0.9993
0.01 | 0.01008 | 217 | 216.3 | 1.1960 | 0.9933
0.1 | 0.1091 | 1579 | 1533 | 1.1588 | 0.9322
0.5 | 0.8811 | 8999 | 7368 | 0.9609 | 0.6300
0.6321 | 1.422 | 1.341e+04 | 1e+04 | 0.8758 | 0.5134
0.9 | 5.462 | 4.116e+04 | 2.004e+04 | 0.6133 | 0.2154
0.99 | 30.82 | 1.74e+05 | 3.57e+04 | 0.3727 | 0.0464
slope within 5 % of beta below F = 0.1438
survival tail exponent in t: -1.8000
slope at x=3 for alpha=1000: 1.1982
paths at x=2: mean 2.0000, var 4.6667
simulation x=0.05: F 0.0459, formula 0.0480, sigma 0.0015
simulation x=0.5: F 0.3497, formula 0.3505, sigma 0.0034
simulation x=3.0: F 0.8087, formula 0.8075, sigma 0.0028
gamma traps, shape 9: low slope 1.2000
 matched alpha 0.8291; survival at x=30: 0.0102, clustering formula 0.0499
infinite mean, a=0.5: low slope 0.6000
line through 10 % and 90 %: slope 0.9459
time at device target: line 7.7355e-03 s
time at device target: clustering 1.0000e-01 s
line too short by factor 12.93
block at target: shared 1.00007e-01 s, independent 1.00004e-01 s
block at 63.2 %: shared 288.83 s, independent 216.04 s
Neglected effects:
trap probability per cell: x=1 1.857e-03, target 1.857e-05
thickness sigma 0.03 nm, current decade per 0.2 nm
 target time factor 0.899, slope 1.1877
as-grown HfO2 traps 1.0e+18 cm^-3: slope x=1 1.000, target 0.400
 target time factor 1.01e-07
 as-grown density doubling target paths 1.50e+16 cm^-3
first path tolerated: block time factor 50.4
stress 398.15 K, error 2.0 K, 0.7 eV: time factor 1.107
stress 2.0 V, error 0.01 V, power 40: time factor 1.221
```
